**Contact density and tail of a Wannier exciton in a uniform field**

The program evaluates $S(E)=\sum_n1/(2\pi^2I_nA_n^2)$ for $H=-\nabla^2-2/r+fz$, in exciton Rydbergs and Bohr radii. Here $I_n$ is the norm of the bound parabolic factor and $A_n$ the asymptotic amplitude of the open factor, both factors being 1 at the origin. It asserts agreement with the Airy formula when the attraction is removed, and agreement of the bound factor with direct shooting. For the full problem it asserts agreement, at four energies, with a calculation that combines the zero-field Coulomb Green function and a complex-rotated spherical basis. It also asserts that the weak-field tail formula improves as the field falls, and that at $f=0.25$ the logarithmic slope has an interior minimum that the Franz–Keldysh slope lacks in the same range. The output gives a minimum slope of $13.46/R$ and a window of 5.7 decades in which the slope stays within 5% of it. The near-exponential description is limited in energy: at $E=-4.5$ the slope has risen to $17.65/R$. At $f=1$ the attraction no longer makes the two sampled slopes more nearly equal, but the upper sample, $E=-1.5$, then lies on the flank of the broadened exciton peak, so this comparison does not show that the attraction stops flattening the slope deeper in the tail.

## Verification by program

```python
"""Electroabsorption of a Wannier exciton from parabolic coordinates.

Result under test: for H = -Laplacian - 2/r + f z (energies in exciton
Rydbergs R, lengths in exciton Bohr radii a, f = e F a / R), the contact
density per unit energy is
    S(E) = sum_n 1 / (2 pi^2 I_n A_n^2).
With xi = r+z and eta = r-z, I_n is the integral of u_n(xi)^2 for the bound
factor and A_n the amplitude of sqrt(eta) v_n(eta) in its WKB form;
u_n(0) = v_n(0) = 1.  The separation constants obey Z1 + Z2 = 1 with the
Coulomb attraction and Z1 + Z2 = 0 without it.  S has the unit 1/(R a^3).
The tail of S below the exciton peak is tested for near-exponential form.
"""
import mpmath as mp
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.special import airy, eval_genlaguerre, gammaln, roots_laguerre


def bound_factor(energies, field, channels, size=80, scale=2.0):
    """Return Z1_n and 1/I_n from a Laguerre basis on the xi half-line."""
    n = np.arange(size + 2)
    x = np.diag(2.0 * n + 1) - np.diag(n[1:], 1) - np.diag(n[1:], -1)
    x2 = (x @ x)[:size, :size]
    x = x[:size, :size]
    fixed = scale * (np.diag(n[:size] + 0.5) - x / 4)
    fixed = fixed + field * x2 / (8 * scale**2)
    matrices = fixed - energies[:, None, None] * x / (4 * scale)
    z1, vectors = np.linalg.eigh(matrices)
    inverse_norm = scale * vectors.sum(axis=1)**2
    return z1[:, :channels], inverse_norm[:, :channels]


def open_amplitude_squared(energies, field, z2, step=0.02):
    """Integrate the eta equation outward and return A^2."""
    e = energies[:, None]
    # The power series about the origin is summed at eta = 1.
    a0, a1, a2 = np.ones_like(z2), np.zeros_like(z2), np.zeros_like(z2)
    v, g = a0.copy(), np.zeros_like(z2)          # g = eta dv/deta
    for k in range(70):
        new = -(z2 * a0 + e * a1 / 4 + field * a2 / 8) / (k + 1)**2
        a0, a1, a2 = new, a0, a1
        v = v + new
        g = g + (k + 1) * new
    turning = 2 * max(0.0, -energies.min()) / field
    end = 1 + turning + 25 * (8 / field)**(1 / 3)
    steps = int(np.ceil((end - 1) / step))
    h = (end - 1) / steps
    t = 1.0
    q0 = e * t / 4 + field * t**2 / 8 + z2
    for i in range(steps):
        t = 1 + i * h
        tm, te = t + h / 2, t + h
        qm = e * tm / 4 + field * tm**2 / 8 + z2
        qe = e * te / 4 + field * te**2 / 8 + z2
        v1, g1 = g / t, -q0 * v
        v2, g2 = (g + h / 2 * g1) / tm, -qm * (v + h / 2 * v1)
        v3, g3 = (g + h / 2 * g2) / tm, -qm * (v + h / 2 * v2)
        v4, g4 = (g + h * g3) / te, -qe * (v + h * v3)
        v = v + h / 6 * (v1 + 2 * v2 + 2 * v3 + v4)
        g = g + h / 6 * (g1 + 2 * g2 + 2 * g3 + g4)
        q0 = qe
    t = end
    chi = np.sqrt(t) * v
    dchi = g / np.sqrt(t) + v / (2 * np.sqrt(t))
    q = e / 4 + field * t / 8 + z2 / t + 1 / (4 * t**2)
    dq = field / 8 - z2 / t**2 - 1 / (2 * t**3)
    ddq = 2 * z2 / t**3 + 3 / (2 * t**4)
    w = np.sqrt(q - ddq / (4 * q) + 5 * dq**2 / (16 * q**2))
    return w * chi**2 + (dchi + dq / (4 * q) * chi)**2 / w


def contact_density(energies, field, coulomb=1.0, channels=20):
    """Return S(E) and its separate channel contributions."""
    energies = np.atleast_1d(np.asarray(energies, dtype=float))
    z1, inverse_norm = bound_factor(energies, field, channels)
    a2 = open_amplitude_squared(energies, field, coulomb - z1)
    parts = inverse_norm / (2 * np.pi**2 * a2)
    return parts.sum(axis=1), parts


def franz_keldysh(energies, field):
    """Closed form without the Coulomb attraction: density and log slope."""
    x = -np.asarray(energies) / field**(2 / 3)
    ai, dai, _, _ = airy(x)
    core = dai**2 - x * ai**2
    return field**(1 / 3) * core / (4 * np.pi), ai**2 / core / field**(2 / 3)


def log_tail(energies, field):
    """Logarithm of the weak-field tail formula, for E < -1."""
    k = np.sqrt(-np.asarray(energies))
    return (np.log(k / (4 * np.pi**2)) + 2 * gammaln(1 - 1 / k)
            + (2 / k - 1) * np.log(8 * k**3 / field)
            - 4 * k**3 / (3 * field))


def coulomb_green_factor(energy, rotated_r):
    """4 pi r G0(r, 0; E) of the zero-field problem, equal to 1 at r = 0."""
    kappa = np.sqrt(-energy) if energy < 0 else -1j * np.sqrt(energy)
    nu = 1 / kappa
    front = mp.gamma(1 - nu)
    return np.array([complex(front * mp.whitw(nu, 0.5, complex(2 * kappa * r)))
                     for r in rotated_r])


def rotated_density(energies, field, nr=36, lmax=20, angle=0.5):
    """S(E) without parabolic separation.

    With V = f z, G = G0 - G0 V G0 + G0 V G V G0.  At the origin the middle
    term vanishes by parity.  G0 is the exact Coulomb Green function, and G
    in the last term is taken in a complex-rotated spherical basis, where it
    acts on the regular p-wave source V G0.
    """
    x, weights = roots_laguerre(72)
    n = np.arange(nr)
    dimension = nr * (lmax + 1)
    hamiltonian = np.zeros((dimension, dimension), dtype=complex)
    previous = p_wave = None
    for l in range(lmax + 1):
        alpha = 2 * l + 2
        lag = np.array([eval_genlaguerre(int(j), alpha, x) for j in n])
        lower = np.vstack([np.zeros(len(x)), lag[:-1]])
        norm = np.exp(0.5 * (gammaln(n + 1) - gammaln(n + alpha + 1)))
        front = norm[:, None] * np.sqrt(weights) * x**l
        u = front * x * lag
        du = front * ((l + 1 - x / 2 + n[:, None]) * lag
                      - (n[:, None] + alpha) * lower)
        kinetic = 4 * (du @ du.T + l * (l + 1) * (u / x**2) @ u.T)
        attraction = -4 * (u / x) @ u.T
        here = slice(l * nr, (l + 1) * nr)
        hamiltonian[here, here] = (np.exp(-2j * angle) * kinetic
                                   + np.exp(-1j * angle) * attraction)
        if l > 0:
            before = slice((l - 1) * nr, l * nr)
            angular = l / np.sqrt((2 * l - 1) * (2 * l + 1))
            block = field * np.exp(1j * angle) * angular
            block = block * ((previous * x / 2) @ u.T)
            hamiltonian[before, here] = block
            hamiltonian[here, before] = block.T
        if l == 1:
            p_wave = u
        previous = u
    r = x / 2
    measure = np.sqrt(weights) * np.exp(x / 2) / np.sqrt(2)
    values = []
    for energy in energies:
        green = coulomb_green_factor(energy, r * np.exp(1j * angle))
        radial = field * np.sqrt(4 * np.pi / 3) / (4 * np.pi) * green
        source = np.zeros(dimension, dtype=complex)
        source[nr:2 * nr] = p_wave @ (measure * r * radial)
        response = source @ np.linalg.solve(
            hamiltonian - energy * np.eye(dimension), source)
        change = np.exp(3j * angle) * response
        elliott = 0.0
        if energy > 0:
            elliott = 1 / (2 * np.pi
                           * (1 - np.exp(-2 * np.pi / np.sqrt(energy))))
        values.append(change.imag / np.pi + elliott)
    return np.array(values)


def shoot_bound(energy, field, guess, end=20.0):
    """Find Z1 and I by direct outward integration of the xi equation."""
    start = 1e-6

    def integrate(z):
        def rhs(t, y):
            q = energy * t / 4 - field * t**2 / 8 + z
            return [y[1] / t, -q * y[0], y[0]**2]
        initial = [1 - z * start, -z * start, start]
        return solve_ivp(rhs, (start, end), initial, method="DOP853",
                         rtol=1e-10, atol=1e-13).y[:, -1]

    z = brentq(lambda trial: integrate(trial)[0],
               guess - 0.02, guess + 0.02, xtol=1e-14)
    return z, integrate(z)[2]


# Model material and main field.
mass, epsilon, main_field = 0.1, 10.0, 0.25
rydberg_ev = const.physical_constants["Rydberg constant times hc in eV"][0]
bohr = const.physical_constants["Bohr radius"][0]
exciton_mev = 1e3 * rydberg_ev * mass / epsilon**2
exciton_radius = bohr * epsilon / mass
ionizing = exciton_mev * 1e-3 / exciton_radius * 1e-5     # kV/cm
print(f"reduced mass {mass} m_e, dielectric constant {epsilon}")
print(f"exciton Rydberg R = {exciton_mev:.3f} meV")
print(f"exciton Bohr radius a = {exciton_radius * 1e9:.3f} nm")
print(f"field unit R/(e a) = {ionizing:.2f} kV/cm")
print(f"main field f = {main_field}, F = {main_field * ionizing:.3f} kV/cm")

# Without Coulomb attraction the channel sum must give the Airy formula.
test_e = np.array([-2.0, -1.0, 0.0, 0.5, 1.0])
summed, _ = contact_density(test_e, main_field, coulomb=0.0)
closed, _ = franz_keldysh(test_e, main_field)
error = np.max(np.abs(summed / closed - 1))
print(f"no Coulomb: largest relative error against Airy {error:.1e}")
assert error < 2e-5

# Exciton peak and full width at half maximum.
fine = np.linspace(-1.3, -0.8, 201)
peak_curve, _ = contact_density(fine, main_field, channels=12)
top = int(np.argmax(peak_curve))
assert 0 < top < len(fine) - 1
curve = CubicSpline(fine, peak_curve)
dense = np.linspace(fine[0], fine[-1], 20001)
dense_s = curve(dense)
peak_e = dense[np.argmax(dense_s)]
above = dense[dense_s > dense_s.max() / 2]
assert above[0] > dense[0] and above[-1] < dense[-1]
width = above[-1] - above[0]
print(f"exciton peak at E = {peak_e:.4f} R, S = {dense_s.max():.4f} /(R a^3)")
print(f"peak full width at half maximum = {width:.4f} R")

# Bound factor: basis diagonalization against direct integration.
z_basis, inv_basis = bound_factor(np.array([peak_e]), main_field, 3)
for channel in (0, 2):
    z_shot, i_shot = shoot_bound(peak_e, main_field, z_basis[0, channel])
    assert abs(z_shot - z_basis[0, channel]) < 1e-6
    assert abs(i_shot * inv_basis[0, channel] - 1) < 1e-5
    print(f"channel {channel} at peak: Z1 = {z_shot:.6f}, I = {i_shot:.6f} a")

# Full problem: parabolic channels against the rotated spherical basis.
probe = np.array([-1.5, peak_e, -0.6, 0.5])
parabolic, parts = contact_density(probe, main_field)
spherical = rotated_density(probe, main_field)
for energy, s1, s2, part in zip(probe, parabolic, spherical, parts):
    print(f"E = {energy:.4f} R: S parabolic {s1:.6e}, spherical {s2:.6e}, "
          f"n=0 share {part[0] / s1:.4f}")
assert np.max(np.abs(spherical / parabolic - 1)) < 5e-3

# Weak-field tail formula at fixed energy.
deviations = []
for weak in (0.1, 0.05, 0.025):
    value, _ = contact_density([-2.0], weak, channels=6)
    ratio = value[0] / np.exp(log_tail(-2.0, weak))
    deviations.append(abs(ratio - 1))
    print(f"E = -2 R, f = {weak}: S / tail formula = {ratio:.4f}")
assert deviations[-1] < 0.08 and deviations[-1] < deviations[0]

# Tail slopes with and without the Coulomb attraction.
tail_e = np.linspace(-4.5, -1.3, 65)
tail_dense = np.linspace(-4.5, -1.3, 6401)
tails = {}
for field in (0.1, 0.25, 0.5, 1.0):
    density, _ = contact_density(tail_e, field)
    log_s = CubicSpline(tail_e, np.log(density))
    tails[field] = log_s
    slopes = log_s(np.array([-2.5, -1.5]), 1)
    _, fk = franz_keldysh(np.array([-2.5, -1.5]), field)
    print(f"f = {field}: slope at -2.5, -1.5 R = {slopes[0]:.3f}, "
          f"{slopes[1]:.3f} /R; ratio {slopes[0] / slopes[1]:.3f}, "
          f"no Coulomb {fk[0] / fk[1]:.3f}")
    if field <= 0.5:
        assert abs(slopes[0] / slopes[1] - 1) < abs(fk[0] / fk[1] - 1)

# Minimum of the slope at the main field and the near-exponential window.
log_s = tails[main_field]
slope = log_s(tail_dense, 1)
low = int(np.argmin(slope))
assert 0 < low < len(slope) - 1
_, fk_slope = franz_keldysh(tail_dense, main_field)
assert np.all(np.diff(fk_slope) < 0)       # no interior minimum
formula_slope = np.gradient(log_tail(tail_dense, main_field), tail_dense)
formula_low = int(np.argmin(formula_slope))
assert 0 < formula_low < len(slope) - 1
assert abs(formula_slope[formula_low] / slope[low] - 1) < 0.1
assert slope[0] > 1.15 * slope[low]        # the exponential is not asymptotic
window = tail_dense[slope < 1.05 * slope[low]]
drop = (log_s(window[-1]) - log_s(window[0])) / np.log(10)
print(f"f = {main_field}: minimum slope {slope[low]:.3f} /R "
      f"at E = {tail_dense[low]:.3f} R")
print(f"tail formula: minimum slope {formula_slope[formula_low]:.3f} /R "
      f"at E = {tail_dense[formula_low]:.3f} R")
print(f"slope within 5 percent from {window[0]:.3f} to {window[-1]:.3f} R")
print(f"fall of S across this window = {drop:.2f} decades")
print(f"decay energy = {1 / slope[low]:.5f} R "
      f"= {exciton_mev / slope[low]:.4f} meV")
print(f"slope at E = -4.5 R is {slope[0]:.3f} /R")

# Departure of ln S from its chord between -2.5 R and -1.5 R.
line_e = np.linspace(-2.5, -1.5, 501)
chord_errors = []
for values in (log_s(line_e), np.log(franz_keldysh(line_e, main_field)[0])):
    chord = values[0] + (values[-1] - values[0]) * (line_e - line_e[0])
    chord_errors.append(np.max(np.abs(values - chord)))
print(f"largest departure of ln S from chord: Coulomb {chord_errors[0]:.4f}, "
      f"no Coulomb {chord_errors[1]:.4f}")
assert chord_errors[0] < chord_errors[1]
for energy in (-3.0, -2.5, -2.0, -1.5):
    value = np.exp(log_s(energy))
    bare = franz_keldysh(energy, main_field)[0]
    print(f"E = {energy} R: S = {value:.4e} /(R a^3), "
          f"Coulomb enhancement {value / bare:.2f}")

print("finished without a failed check")
```

It prints:

```
reduced mass 0.1 m_e, dielectric constant 10.0
exciton Rydberg R = 13.606 meV
exciton Bohr radius a = 5.292 nm
field unit R/(e a) = 25.71 kV/cm
main field f = 0.25, F = 6.428 kV/cm
no Coulomb: largest relative error against Airy 8.0e-08
exciton peak at E = -1.0752 R, S = 2.4515 /(R a^3)
peak full width at half maximum = 0.0718 R
channel 0 at peak: Z1 = 0.566683, I = 0.850924 a
channel 2 at peak: Z1 = 3.304482, I = 0.655847 a
E = -1.5000 R: S parabolic 4.627011e-04, spherical 4.627010e-04, n=0 share 1.0000
E = -1.0752 R: S parabolic 2.451510e+00, spherical 2.451510e+00, n=0 share 1.0000
E = -0.6000 R: S parabolic 1.567550e-01, spherical 1.567550e-01, n=0 share 0.9997
E = 0.5000 R: S parabolic 1.775400e-01, spherical 1.775400e-01, n=0 share 0.3622
E = -2 R, f = 0.1: S / tail formula = 0.9157
E = -2 R, f = 0.05: S / tail formula = 0.9523
E = -2 R, f = 0.025: S / tail formula = 0.9737
f = 0.1: slope at -2.5, -1.5 R = 33.397, 29.322 /R; ratio 1.139, no Coulomb 1.274
f = 0.25: slope at -2.5, -1.5 R = 14.156, 14.262 /R; ratio 0.993, no Coulomb 1.254
f = 0.5: slope at -2.5, -1.5 R = 7.616, 8.771 /R; ratio 0.868, no Coulomb 1.228
f = 1.0: slope at -2.5, -1.5 R = 4.193, 3.350 /R; ratio 1.252, no Coulomb 1.194
f = 0.25: minimum slope 13.458 /R at E = -1.852 R
tail formula: minimum slope 13.558 /R at E = -1.846 R
slope within 5 percent from -2.484 to -1.522 R
fall of S across this window = 5.72 decades
decay energy = 0.07431 R = 1.0110 meV
slope at E = -4.5 R is 17.650 /R
largest departure of ln S from chord: Coulomb 0.0657, no Coulomb 0.3288
E = -3.0 R: S = 3.5121e-13 /(R a^3), Coulomb enhancement 1492.03
E = -2.5 R: S = 5.1368e-10 /(R a^3), Coulomb enhancement 2421.51
E = -2.0 R: S = 5.1020e-07 /(R a^3), Coulomb enhancement 4857.88
E = -1.5 R: S = 4.6270e-04 /(R a^3), Coulomb enhancement 17172.02
finished without a failed check
```
